# Random molecular orientations for adsorption: unit quaternions and the Euler-angle bias: a program that tests the result

```python
"""
Result under test: normalizing four independent standard normal numbers gives a unit
quaternion whose rotation matrix R has the unique rotation-invariant law.
Independent uniform Euler angles (alpha, beta, gamma) do not have that law,
because the invariant density is sin(beta)/(8 pi^2).
Quaternions are (w,x,y,z), components on the first array axis.
R = Rz(alpha) Ry(beta) Rz(gamma); R[2,2] is the cosine of the ring tilt.
Example: benzene as a disc of radius a and thickness t reaching a surface.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.spatial import ConvexHull, cKDTree
from scipy.spatial.transform import Rotation
from scipy.stats import kstest
from pyscf import gto, scf, lib

lib.num_threads(1)
rng = np.random.default_rng(20)


def product(p, q):
    a, b, c, d = p
    w, x, y, z = q
    return (a*w - b*x - c*y - d*z, a*x + b*w + c*z - d*y,
            a*y - b*z + c*w + d*x, a*z + b*y - c*x + d*w)


def matrix(q):
    w, x, y, z = q
    return np.array([
        [1 - 2*(y*y + z*z), 2*(x*y - w*z), 2*(x*z + w*y)],
        [2*(x*y + w*z), 1 - 2*(x*x + z*z), 2*(y*z - w*x)],
        [2*(x*z - w*y), 2*(y*z + w*x), 1 - 2*(x*x + y*y)]])


def euler_quaternion(alpha, beta, gamma, lib_=np):
    c, s = lib_.cos, lib_.sin
    qa = (c(alpha/2), 0, 0, s(alpha/2))
    qb = (c(beta/2), 0, s(beta/2), 0)
    qg = (c(gamma/2), 0, 0, s(gamma/2))
    return product(product(qa, qb), qg)


# Symbolic check: multiplication by a quaternion is orthogonal up to its norm
p_sym = sp.symbols("p0:4", real=True)
x_sym = sp.symbols("x0:4", real=True)
norm2 = sum(v**2 for v in p_sym)
for image in (product(p_sym, x_sym), product(x_sym, p_sym)):
    J = sp.Matrix(image).jacobian(x_sym)
    assert (J.T*J - norm2*sp.eye(4)).expand() == sp.zeros(4)

# Symbolic check: volume element of the three-sphere in Euler angles
al, be, ga = sp.symbols("alpha beta gamma", real=True)
J = sp.Matrix(euler_quaternion(al, be, ga, sp)).jacobian([al, be, ga])
metric = (J.T*J).applyfunc(sp.simplify)
assert sp.simplify(metric.det() - sp.sin(be)**2/64) == 0
half_sphere = sp.integrate(sp.sin(be)/8, (be, 0, sp.pi))*(2*sp.pi)**2
assert sp.simplify(half_sphere - sp.pi**2) == 0

# Matrix formula, composition rule and Euler convention against scipy
p_fix = np.array([0.5, -0.3, 0.7, 0.2])
p_fix /= np.linalg.norm(p_fix)
q_fix = np.array([-0.1, 0.8, 0.4, 0.6])
q_fix /= np.linalg.norm(q_fix)
P, Q = matrix(p_fix), matrix(q_fix)
assert np.allclose(P, Rotation.from_quat(np.roll(p_fix, -1)).as_matrix())
assert np.allclose(matrix(product(p_fix, q_fix)), P @ Q)
assert np.allclose(matrix(euler_quaternion(0.4, 1.1, 2.3)),
                   Rotation.from_euler("ZYZ", [0.4, 1.1, 2.3]).as_matrix())

# Deterministic invariance test with f(R) = exp(sum A_ij R_ij)
A = np.array([[0.3, -0.5, 0.2], [0.4, 0.1, -0.6], [-0.2, 0.5, 0.9]])
quarter_y = matrix(euler_quaternion(0.0, np.pi/2, 0.0))


def f_values(R, left=np.eye(3), right=np.eye(3)):
    # trace(A^T left R right) = sum_ij (left^T A right^T)_ij R_ij
    return np.exp(np.tensordot(left.T @ A @ right.T, R, axes=2))


nodes, weights = np.polynomial.legendre.leggauss(28)
turns = 2*np.pi*np.arange(28)/28


def grid_mean(beta_nodes, left=np.eye(3), right=np.eye(3)):
    a, b, g = np.meshgrid(turns, beta_nodes, turns, indexing="ij")
    R = matrix(euler_quaternion(a, b, g))
    return np.sum(f_values(R, left, right).mean(axis=(0, 2))*weights/2)


beta_inv = np.arccos(nodes)
beta_naive = np.pi*(nodes + 1)/2
f_inv = grid_mean(beta_inv)
f_inv_turned = grid_mean(beta_inv, P, Q)
f_naive = grid_mean(beta_naive)
f_naive_turned = grid_mean(beta_naive, quarter_y)
assert abs(f_inv - f_inv_turned) < 1e-10
assert abs(f_naive - f_naive_turned) > 0.02

# Samples
N = 400000


def agrees(values, expected, sigmas=5):
    return abs(values.mean() - expected) < sigmas*values.std()/np.sqrt(N)


x = rng.normal(size=(4, N))
R_quat = matrix(x/np.linalg.norm(x, axis=0))
alpha, gamma = 2*np.pi*rng.random((2, N))
beta = np.pi*rng.random(N)
R_naive = matrix(euler_quaternion(alpha, beta, gamma))
R_cured = matrix(euler_quaternion(alpha, np.arccos(1 - 2*rng.random(N)), gamma))
assert agrees(f_values(R_quat), f_inv)
assert agrees(f_values(R_quat, P, Q), f_inv)
assert agrees(f_values(R_cured), f_inv)
assert agrees(f_values(R_naive), f_naive)
assert kstest(R_quat[2, 2], "uniform", args=(-1, 2)).statistic < 2.2/np.sqrt(N)
sample_weight = np.pi*np.sin(beta)/2
assert agrees(sample_weight*f_values(R_naive), f_inv)
effective = sample_weight.sum()**2/(N*np.sum(sample_weight**2))
assert abs(effective - 8/np.pi**2) < 0.005


def turned_zz(R):
    return np.tensordot(quarter_y[2], R[:, 2], axes=1)


for R, before, after in ((R_quat, 1/3, 1/3), (R_naive, 1/2, 1/4)):
    assert agrees(R[2, 2]**2, before)
    assert agrees(turned_zz(R)**2, after)

# Flat arrivals, before and after a quarter turn about a molecular axis
gate = np.radians(20.0)
flat_inv, flat_naive = 1 - np.cos(gate), 2*gate/np.pi


def is_flat(cosine):
    return (np.abs(cosine) > np.cos(gate)).astype(float)


def tumbled_zz(R):
    return np.tensordot(R[2], quarter_y[:, 2], axes=(0, 0))


flat_q, flat_e = is_flat(R_quat[2, 2]), is_flat(R_naive[2, 2])
flat_q_turn, flat_e_turn = is_flat(tumbled_zz(R_quat)), is_flat(tumbled_zz(R_naive))
assert agrees(flat_q, flat_inv) and agrees(flat_e, flat_naive)
assert agrees(flat_q_turn, flat_inv)
assert flat_e.mean() - flat_e_turn.mean() > 0.1

# Benzene bond lengths: RHF/STO-3G with sixfold symmetry, lengths in bohr
angles = np.arange(6)*np.pi/3
rays = np.column_stack([np.cos(angles), np.sin(angles), np.zeros(6)])


def benzene(lengths):
    cc, ch = lengths
    atoms = [("C", tuple(cc*u)) for u in rays]
    atoms += [("H", tuple((cc + ch)*u)) for u in rays]
    return gto.M(atom=atoms, basis="sto-3g", unit="Bohr", verbose=0)


def energy_and_slope(lengths):
    mf = scf.RHF(benzene(lengths))
    mf.conv_tol = 1e-11
    energy = mf.kernel()
    assert mf.converged
    grad = mf.nuc_grad_method().kernel()
    slope_c, slope_h = np.sum(grad[:6]*rays), np.sum(grad[6:]*rays)
    return energy, np.array([slope_c + slope_h, slope_h])


best = minimize(energy_and_slope, [2.62, 2.05], jac=True, method="BFGS",
                options={"gtol": 1e-4})
assert np.max(np.abs(best.jac)) < 2e-4
for shift in ([0.03, 0], [-0.03, 0], [0, 0.03], [0, -0.03]):
    assert scf.RHF(benzene(best.x + np.array(shift))).kernel() > best.fun
bohr_nm = const.physical_constants["Bohr radius"][0]*1e9
cc_nm, ch_nm = best.x*bohr_nm

# Disc model and its shadow, tested with convex hulls of the two rims
radius_H, radius_C = 0.12, 0.17       # rough van der Waals radii, nm
a, t = cc_nm + ch_nm + radius_H, 2*radius_C
rim = 2*np.pi*np.arange(360)/360
disc = np.array([(a*np.cos(u), a*np.sin(u), h) for h in (-t/2, t/2) for u in rim])


def hull_shadow(theta):
    R = matrix(euler_quaternion(0.3, theta, 0.0))
    return ConvexHull((disc @ R.T)[:, :2]).volume


thetas = np.pi*(nodes + 1)/4
hulls = np.array([hull_shadow(th) for th in thetas])
shadow = np.pi*a*a*np.abs(np.cos(thetas)) + 2*a*t*np.sin(thetas)
assert np.allclose(hulls, shadow, rtol=2e-4)   # 360-sided polygon error
area_inv = np.pi*(a*a + a*t)/2
area_naive = 2*a*a + 4*a*t/np.pi
assert abs(np.sum(weights*np.pi/4*np.sin(thetas)*hulls)/area_inv - 1) < 2e-4
assert abs(np.sum(weights/2*hulls)/area_naive - 1) < 2e-4

# Low-dose coverage; blocking tested by sequential random adsorption
dose = 0.2                            # arrivals per nm^2
disc_area = np.pi*a*a
cover_inv, cover_naive = dose*flat_inv*disc_area, dose*flat_naive*disc_area
side = 4000.0
count = int(round(dose*flat_inv*side**2))
sites = side*rng.random((count, 2))
pairs = cKDTree(sites, boxsize=side).query_pairs(2*a, output_type="ndarray")
pairs = np.sort(pairs, axis=1)
stuck = np.ones(count, dtype=bool)
for early, late in pairs[np.argsort(pairs[:, 1], kind="stable")]:
    if stuck[early]:
        stuck[late] = False
blocked = 1 - stuck.mean()
assert abs(blocked/(2*cover_inv) - 1) < 0.12   # counting noise is 2 to 3 percent

# Size of neglected effects
T = 300.0
kT = const.k*T
kT_eV = kT/const.e
masses = benzene(best.x).atom_mass_list(isotope_avg=True)*const.atomic_mass
mass = masses.sum()
dist = np.repeat([cc_nm, cc_nm + ch_nm], 6)*1e-9
inertia = 0.5*np.sum(masses*dist**2)  # about an axis in the ring plane
rot_const_meV = const.hbar**2/(2*inertia)/const.e*1e3


def steered_flat(D):
    def boltz(c):
        return np.exp(D*(c*c - 1)/kT_eV)
    value = quad(boltz, np.cos(gate), 1)[0]/quad(boltz, 0, 1)[0]
    w = boltz(R_quat[2, 2])
    assert abs(np.sum(w*flat_q)/w.sum() - value) < 0.006
    return value


D_weak, D_strong = 0.05, 0.30         # rough orientation energies, eV
steer_weak, steer_strong = steered_flat(D_weak), steered_flat(D_strong)

# Flux and mean normal speed of arrivals, tested on the Maxwell distribution
pressure_torr = 1e-7
pressure = pressure_torr*const.torr
flux = pressure/np.sqrt(2*np.pi*mass*kT)
speed = np.sqrt(np.pi*kT/(2*mass))
unit_speed = np.sqrt(kT/mass)
m1 = quad(lambda s: s*np.exp(-s*s/2)/np.sqrt(2*np.pi), 0, 12)[0]
m2 = quad(lambda s: s*s*np.exp(-s*s/2)/np.sqrt(2*np.pi), 0, 12)[0]
assert abs(pressure/kT*unit_speed*m1/flux - 1) < 1e-8
assert abs(unit_speed*m2/m1/speed - 1) < 1e-8
exposure = dose*1e18/flux
approach_nm = 0.5
tumble_rate = np.sqrt(2*kT/inertia)   # rms rate about the two in-plane axes
turn_deg = np.degrees(tumble_rate*approach_nm*1e-9/speed)
bind_eV, attempt = 1.0, 1e13          # rough binding energy and attempt rate
residence = np.exp(bind_eV/kT_eV)/attempt

print(f"Samples per method: {N}")
print(f"Test mean, invariant law: {f_inv:.6f}; rotated: {f_inv_turned:.6f}")
print(f"Test mean, naive law: {f_naive:.6f}; rotated: {f_naive_turned:.6f}")
print(f"Test mean, quaternion samples: {f_values(R_quat).mean():.4f}")
print(f"Test mean, cured Euler samples: {f_values(R_cured).mean():.4f}")
print(f"Mean Rzz^2, quaternions: {np.mean(R_quat[2,2]**2):.4f}")
print(f"  after lab quarter turn: {np.mean(turned_zz(R_quat)**2):.4f}")
print(f"Mean Rzz^2, naive Euler: {np.mean(R_naive[2,2]**2):.4f}")
print(f"  after lab quarter turn: {np.mean(turned_zz(R_naive)**2):.4f}")
print(f"Effective fraction, reweighted Euler: {effective:.4f}")
print(f"  formula 8/pi^2: {8/np.pi**2:.4f}")
print(f"Flat gate: {np.degrees(gate):.1f} degrees")
print(f"Flat fraction, invariant formula: {flat_inv:.4f}")
print(f"Flat fraction, quaternion samples: {flat_q.mean():.4f}")
print(f"  after molecular quarter turn: {flat_q_turn.mean():.4f}")
print(f"Flat fraction, naive formula: {flat_naive:.4f}")
print(f"Flat fraction, naive samples: {flat_e.mean():.4f}")
print(f"  after molecular quarter turn: {flat_e_turn.mean():.4f}")
print(f"Naive/invariant flat ratio: {flat_naive/flat_inv:.3f}")
print(f"Benzene RHF/STO-3G C-C length: {cc_nm:.4f} nm")
print(f"Benzene RHF/STO-3G C-H length: {ch_nm:.4f} nm")
print(f"Rough radii: H {radius_H:.2f} nm, C {radius_C:.2f} nm")
print(f"Disc radius a: {a:.4f} nm; thickness t: {t:.4f} nm")
print(f"Flat disc area: {disc_area:.4f} nm^2")
print(f"Mean shadow, invariant: {area_inv:.4f} nm^2")
print(f"Mean shadow, naive: {area_naive:.4f} nm^2")
print(f"Naive/invariant shadow ratio: {area_naive/area_inv:.4f}")
print(f"Dose: {dose:.2f} arrivals/nm^2")
print(f"Flat arrivals, invariant: {dose*flat_inv:.5f} per nm^2")
print(f"Flat arrivals, naive: {dose*flat_naive:.5f} per nm^2")
print(f"Coverage, invariant: {cover_inv:.5f}")
print(f"Coverage, naive: {cover_naive:.5f}")
print(f"Blocked fraction, invariant, first order: {2*cover_inv:.5f}")
print(f"Blocked fraction, invariant, simulated: {blocked:.5f}")
print(f"Blocked fraction, naive, first order: {2*cover_naive:.5f}")
print(f"Temperature: {T:.0f} K; kT: {kT_eV:.5f} eV")
print(f"Steered flat fraction at equilibrium, D={D_weak:.2f} eV: {steer_weak:.3f}")
print(f"Steered flat fraction at equilibrium, D={D_strong:.2f} eV: {steer_strong:.3f}")
print(f"Mean normal arrival speed: {speed:.1f} m/s")
print(f"Approach distance: {approach_nm:.1f} nm")
print(f"Typical turn during approach without attraction: {turn_deg:.0f} degrees")
print(f"Rotational constant: {rot_const_meV:.5f} meV")
print(f"Rotational constant / kT: {rot_const_meV/(kT_eV*1e3):.2e}")
print(f"Pressure: {pressure_torr:.1e} Torr")
print(f"Arrival flux: {flux*1e-18:.4f} per nm^2 per s")
print(f"Exposure time: {exposure:.3f} s")
print(f"Rough binding energy: {bind_eV:.1f} eV; attempt rate: {attempt:.0e} 1/s")
print(f"Residence time: {residence:.2e} s")
print("verified")
```

Printed output:

```
Samples per method: 400000
Test mean, invariant law: 1.444353; rotated: 1.444353
Test mean, naive law: 1.522409; rotated: 1.375159
Test mean, quaternion samples: 1.4447
Test mean, cured Euler samples: 1.4400
Mean Rzz^2, quaternions: 0.3332
  after lab quarter turn: 0.3335
Mean Rzz^2, naive Euler: 0.4999
  after lab quarter turn: 0.2503
Effective fraction, reweighted Euler: 0.8110
  formula 8/pi^2: 0.8106
Flat gate: 20.0 degrees
Flat fraction, invariant formula: 0.0603
Flat fraction, quaternion samples: 0.0599
  after molecular quarter turn: 0.0602
Flat fraction, naive formula: 0.2222
Flat fraction, naive samples: 0.2209
  after molecular quarter turn: 0.0392
Naive/invariant flat ratio: 3.685
Benzene RHF/STO-3G C-C length: 0.1387 nm
Benzene RHF/STO-3G C-H length: 0.1083 nm
Rough radii: H 0.12 nm, C 0.17 nm
Disc radius a: 0.3669 nm; thickness t: 0.3400 nm
Flat disc area: 0.4230 nm^2
Mean shadow, invariant: 0.4075 nm^2
Mean shadow, naive: 0.4281 nm^2
Naive/invariant shadow ratio: 1.0507
Dose: 0.20 arrivals/nm^2
Flat arrivals, invariant: 0.01206 per nm^2
Flat arrivals, naive: 0.04444 per nm^2
Coverage, invariant: 0.00510
Coverage, naive: 0.01880
Blocked fraction, invariant, first order: 0.01020
Blocked fraction, invariant, simulated: 0.01042
Blocked fraction, naive, first order: 0.03760
Temperature: 300 K; kT: 0.02585 eV
Steered flat fraction at equilibrium, D=0.05 eV: 0.163
Steered flat fraction at equilibrium, D=0.30 eV: 0.724
Mean normal arrival speed: 224.0 m/s
Approach distance: 0.5 nm
Typical turn during approach without attraction: 305 degrees
Rotational constant: 0.02382 meV
Rotational constant / kT: 9.21e-04
Pressure: 1.0e-07 Torr
Arrival flux: 0.2295 per nm^2 per s
Exposure time: 0.872 s
Rough binding energy: 1.0 eV; attempt rate: 1e+13 1/s
Residence time: 6.30e+03 s
verified
```
